# Discrete Lehmann Representation: Pivoted Node Selection and Certified Recovery of Green Functions: test program

```python
"""Discrete Lehmann representation (DLR) of a fermionic Green function.

Result under test: r poles chosen by pivoted QR of
    K(tau, w) = exp(-w tau) / (1 + exp(-w)),  0 <= tau <= 1, |w| <= Lambda,
with r time nodes or r Matsubara nodes, recover
    G(tau) = -integral K(tau, w) rho(w) dw
with error <= eps * integral |rho| dw for every real rho inside the window.
Units: tau in beta, w in 1/beta, Lambda = beta * w_max, nu_n = (2n+1) pi.
A time is stored as a signed number t: tau = t if t >= 0, and
tau = 1 - |t| if the sign bit is set (-0.0 means tau = 1).
"""
import numpy as np
from numpy.polynomial.chebyshev import chebvander
from scipy import constants
from scipy.linalg import qr, solve_triangular

P_CHEB = 24
CHEB = np.cos(np.pi * (np.arange(P_CHEB) + 0.5) / P_CHEB)
DENSE = np.linspace(-1.0, 1.0, 21)
INTERP = chebvander(DENSE, P_CHEB - 1) @ np.linalg.inv(
    chebvander(CHEB, P_CHEB - 1))


def composite(top, levels, reference):
    """Points on dyadic panels of [0, top], followed by their mirror images."""
    edges = np.concatenate([[0.0], top * 2.0 ** np.arange(-levels, 1)])
    low, high = edges[:-1, None], edges[1:, None]
    points = ((low + high) / 2 + (high - low) / 2 * reference).ravel()
    return np.concatenate([points, -points])


def kernel(t, w):
    """K(tau, w) without overflow, using K(tau, w) = K(1 - tau, -w)."""
    t = np.atleast_1d(t)[:, None]
    w = np.atleast_1d(w)[None, :]
    s = np.abs(t)
    v = np.where(np.signbit(t), -1.0, 1.0) * w
    a = np.abs(v)
    return np.exp(-a * np.where(v >= 0, s, 1 - s)) / (1 + np.exp(-a))


def pole_matrix(n, w):
    nu = (2 * np.atleast_1d(n) + 1) * np.pi
    return 1.0 / (1j * nu[:, None] - np.atleast_1d(w)[None, :])


def build_dlr(lam, eps):
    """Select poles and nodes; raise the rank until both recoveries pass."""
    levels = int(np.ceil(np.log2(lam)))
    tg, wg = composite(0.5, levels, CHEB), composite(lam, levels, CHEB)
    tt, wt = composite(0.5, levels, DENSE), composite(lam, levels, DENSE)
    upper, pivots = qr(kernel(tg, wg), mode="r", pivoting=True)
    diagonal = np.abs(np.diag(upper))
    start = int(np.sum(diagonal > eps))
    candidates = np.arange(-int(lam), int(lam))
    exact = kernel(tt, wt)
    for rank in range(start, len(diagonal) - 1):
        poles = wg[pivots[:rank]]
        fit = kernel(tt, poles)
        _, order = qr(kernel(tg, poles).T, mode="r", pivoting=True)
        times = tg[order[:rank]]
        coef = np.linalg.solve(kernel(times, poles), kernel(times, wt))
        err_time = np.max(np.abs(fit @ coef - exact))
        if err_time > eps:
            continue
        _, order = qr(pole_matrix(candidates, poles).T, mode="r",
                      pivoting=True)
        freqs = np.sort(candidates[order[:rank]])
        coef = np.linalg.solve(pole_matrix(freqs, poles),
                               pole_matrix(freqs, wt)).real
        err_freq = np.max(np.abs(fit @ coef - exact))
        if err_freq <= eps:
            return dict(rank=rank, start=start, poles=poles, times=times,
                        freqs=freqs, err_time=err_time, err_freq=err_freq,
                        upper=upper, pivots=pivots, diagonal=diagonal,
                        tg=tg, wg=wg, tt=tt, wt=wt)
    raise AssertionError("prescribed accuracy not reached")


# ---- the Matsubara transform of the kernel, by quadrature ----
x, weight = np.polynomial.legendre.leggauss(120)
x, weight = (x + 1) / 2, weight / 2
for n_test, w_test in [(0, 0.7), (3, -5.2), (-4, 12.0)]:
    phase = np.exp(1j * (2 * n_test + 1) * np.pi * x)
    integral = -np.sum(weight * phase * kernel(x, w_test)[:, 0])
    assert abs(integral - pole_matrix(n_test, w_test)[0, 0]) < 1e-13

# ---- main case ----
kT, w_max, eps = 0.01, 10.0, 1e-10            # eV, eV, dimensionless
beta = 1 / kT
lam = beta * w_max
d = build_dlr(lam, eps)
r, poles, times, freqs = d["rank"], d["poles"], d["times"], d["freqs"]
tg, wg, tt, wt = d["tg"], d["wg"], d["tt"], d["wt"]


def interpolate_rows(values):
    blocks = values.reshape(-1, P_CHEB, values.shape[1])
    return (INTERP @ blocks).reshape(-1, values.shape[1])


grid_kernel = kernel(tg, wg)
delta_t = np.max(np.abs(kernel(tt, wt) - interpolate_rows(kernel(tg, wt))))
delta_w = np.max(np.abs(kernel(tg, wt).T - interpolate_rows(grid_kernel.T)))
assert max(delta_t, delta_w) < 1e-12
lebesgue_panel = np.max(np.sum(np.abs(INTERP), axis=1))

# column skeleton: residual entries are bounded by the next pivot
skeleton = solve_triangular(d["upper"][:r, :r], d["upper"][:r, r:])
residual = np.max(np.abs(grid_kernel[:, d["pivots"][r:]]
                         - kernel(tg, poles) @ skeleton))
next_pivot = d["diagonal"][r]
assert residual <= next_pivot + 1e-13
skeleton_sum = max(1.0, np.max(np.sum(np.abs(skeleton), axis=0)))
best_fit_bound = (lebesgue_panel ** 2 * next_pivot + lebesgue_panel * delta_w
                  + delta_t * (1 + lebesgue_panel * skeleton_sum))

# stability constants of the two recoveries
time_matrix = kernel(times, poles)
freq_matrix = pole_matrix(freqs, poles)
fit = kernel(tt, poles)
L_time = np.max(np.sum(np.abs(np.linalg.solve(time_matrix.T, fit.T)), axis=0))
L_freq = np.max(np.sum(np.abs(np.linalg.solve(freq_matrix.T, fit.T)), axis=0))
assert d["err_time"] <= (1 + L_time) * best_fit_bound
assert d["err_freq"] <= (1 + L_freq) * best_fit_bound
svd_rank = int(np.sum(np.linalg.svd(grid_kernel, compute_uv=False) > eps))

# ---- model spectrum: semicircle plus two levels ----
band_weight, half_width = 0.6, 8.0            # dimensionless, eV
level_energy = np.array([0.03, -9.5])         # eV
level_weight = np.array([0.3, 0.1])
D = half_width * beta
levels_scaled = level_energy * beta


def green_time(t):
    """G(tau) by Gauss-Chebyshev quadrature over the band."""
    count = 6000
    angle = np.pi * np.arange(1, count + 1) / (count + 1)
    band = kernel(t, D * np.cos(angle)) @ (2 * np.sin(angle) ** 2
                                           / (count + 1))
    return -(band_weight * band + kernel(t, levels_scaled) @ level_weight)


def green_matsubara(n):
    """G(i nu_n)/beta from the closed form of the semicircle."""
    nu = (2 * np.asarray(n) + 1) * np.pi
    band = -2j * np.sign(nu) / (np.abs(nu) + np.sqrt(nu ** 2 + D ** 2))
    return band_weight * band + pole_matrix(n, levels_scaled) @ level_weight


half = np.geomspace(1e-6, 0.5, 200)
check = np.concatenate([[0.0], half, [-0.0], -half])
reference = green_time(check)
basis = -kernel(check, poles)
g_time = np.linalg.solve(-time_matrix, green_time(times))
g_freq = np.linalg.solve(freq_matrix, green_matsubara(freqs)).real
error_tt = np.max(np.abs(basis @ g_time - reference))
error_ft = np.max(np.abs(basis @ g_freq - reference))
n_check = np.arange(-5000, 5000)
error_tf = np.max(np.abs(pole_matrix(n_check, poles) @ g_time
                         - green_matsubara(n_check)))
assert max(error_tt, error_ft, error_tf) < eps

occupation_exact = (band_weight / 2
                    + np.sum(level_weight / (np.exp(levels_scaled) + 1)))
occupation_freq = (kernel(np.array([-0.0]), poles) @ g_freq)[0]
assert abs(occupation_freq - occupation_exact) < eps

# ---- noise in the samples ----
rng = np.random.default_rng(7)
noise = 1e-6
noisy_t = np.linalg.solve(-time_matrix, green_time(times)
                          + noise * rng.choice([-1.0, 1.0], r))
noisy_f = np.linalg.solve(freq_matrix, green_matsubara(freqs) + noise
                          * np.exp(2j * np.pi * rng.random(r))).real
noise_t = np.max(np.abs(basis @ noisy_t - reference))
noise_f = np.max(np.abs(basis @ noisy_f - reference))
assert noise_t <= 1.05 * L_time * noise + eps
assert noise_f <= 1.05 * L_freq * noise + eps

# ---- two ways to lose the accuracy ----
outside = 5 * lam
g_out = np.linalg.solve(time_matrix, kernel(times, outside)[:, 0])
error_out = np.max(np.abs(kernel(check, poles) @ g_out
                          - kernel(check, outside)[:, 0]))
tau_even = np.linspace(0, 1, r)
t_even = np.where(tau_even <= 0.5, tau_even, -(1 - tau_even))
t_even[-1] = -0.0
g_even = np.linalg.lstsq(-kernel(t_even, poles), green_time(t_even),
                         rcond=None)[0]
error_even = np.max(np.abs(basis @ g_even - reference))
assert error_out > 1e3 * eps and error_even > 1e3 * eps

# ---- rank against window and tolerance ----
table = {}
for tolerance in (1e-6, 1e-10):
    for window in (1e2, 1e3, 1e4):
        case = d if (window == lam and tolerance == eps) else build_dlr(
            window, tolerance)
        table[tolerance, window] = case
    assert (table[tolerance, 1e4]["rank"]
            < 3 * table[tolerance, 1e2]["rank"])

# ---- report ----
kelvin = kT * constants.e / constants.k
print(f"kT = {kT} eV (T = {kelvin:.2f} K), w_max = {w_max} eV")
print(f"Lambda = {lam:.0f}, eps = {eps:.0e}, Chebyshev points p = {P_CHEB}")
print(f"band: weight {band_weight}, half-width {half_width} eV")
print(f"levels (eV): {level_energy}, weights: {level_weight}")
print(f"composite grid: {len(tg)} times x {len(wg)} frequencies")
print(f"interpolation error: time {delta_t:.1e}, frequency {delta_w:.1e}")
print(f"panel Lebesgue constant = {lebesgue_panel:.3f}")
print(f"singular values above eps: {svd_rank}")
print(f"rank from pivot threshold: {d['start']}, certified rank: {r}")
print(f"next pivot = {next_pivot:.2e}, grid residual = {residual:.2e}")
print(f"largest skeleton column sum = {skeleton_sum:.2f}")
print(f"best-fit bound per unit weight = {best_fit_bound:.2e}")
print(f"L_time = {L_time:.2f}, L_Matsubara = {L_freq:.1f}")
print(f"worst pole error, time nodes: {d['err_time']:.2e}")
print(f"worst pole error, Matsubara nodes: {d['err_freq']:.2e}")
print(f"smallest |pole| = {np.min(np.abs(poles)) * kT:.3e} eV")
print(f"largest |pole| = {np.max(np.abs(poles)) * kT:.4f} eV")
print(f"node nearest an end of [0,beta]: {np.min(np.abs(times)):.3e} beta")
print("Matsubara indices n:")
for first in range(0, r, 12):
    print("  " + " ".join(str(k) for k in freqs[first:first + 12]))
print("tau/beta, G reference, error (time data), error (Matsubara data)")
for tau in (0.001, 0.01, 0.1, 0.5):
    ref = green_time(tau)[0]
    row = -kernel(tau, poles)[0]
    print(f"  {tau:5.3f} {ref:.12f} {abs(row @ g_time - ref):.1e}"
          f" {abs(row @ g_freq - ref):.1e}")
print(f"max error G(tau) from time data: {error_tt:.2e}")
print(f"max error G(tau) from Matsubara data: {error_ft:.2e}")
print(f"max error G(i nu) from time data: {error_tf * beta:.2e} 1/eV")
print(f"G(i nu_0) = {green_matsubara([0])[0] * beta:.8f} 1/eV")
print(f"occupation, closed form: {occupation_exact:.12f}")
print(f"occupation, Matsubara data: {occupation_freq:.12f}")
print(f"noise {noise:.0e} in G(tau): max error {noise_t:.2e}")
print(f"noise {noise:.0e} in G(i nu)/beta: max error {noise_f:.2e}")
print(f"pole at {outside * kT:.0f} eV, outside window: error {error_out:.2e}")
print(f"{r} equispaced times: max error {error_even:.2e}")
print("eps, Lambda, certified rank, worst error (time, Matsubara)")
for (tolerance, window), case in table.items():
    print(f"  {tolerance:.0e} {window:6.0f} {case['rank']:3d}"
          f" {case['err_time']:.1e} {case['err_freq']:.1e}")
print("PASS")
```

Output:

```
kT = 0.01 eV (T = 116.05 K), w_max = 10.0 eV
Lambda = 1000, eps = 1e-10, Chebyshev points p = 24
band: weight 0.6, half-width 8.0 eV
levels (eV): [ 0.03 -9.5 ], weights: [0.3 0.1]
composite grid: 528 times x 528 frequencies
interpolation error: time 1.8e-15, frequency 1.9e-15
panel Lebesgue constant = 2.986
singular values above eps: 57
rank from pivot threshold: 56, certified rank: 61
next pivot = 3.29e-12, grid residual = 5.83e-13
largest skeleton column sum = 9.70
best-fit bound per unit weight = 2.94e-11
L_time = 15.57, L_Matsubara = 33312.9
worst pole error, time nodes: 2.02e-12
worst pole error, Matsubara nodes: 3.60e-11
smallest |pole| = 2.591e-04 eV
largest |pole| = 9.9946 eV
node nearest an end of [0,beta]: 5.227e-07 beta
Matsubara indices n:
  -1000 -715 -394 -255 -188 -161 -139 -108 -83 -67 -58 -50
  -42 -35 -30 -26 -22 -19 -16 -14 -12 -10 -9 -8
  -7 -6 -5 -4 -3 -2 -1 0 1 2 3 4
  5 6 7 8 9 10 11 13 16 19 22 26
  34 41 48 56 66 79 98 125 164 234 290 371
  755
tau/beta, G reference, error (time data), error (Matsubara data)
  0.001 -0.503280156723 7.8e-16 7.0e-14
  0.010 -0.324287651516 3.7e-15 5.5e-14
  0.100 -0.216558636048 1.5e-14 4.1e-15
  0.500 -0.065264393675 7.9e-15 3.7e-15
max error G(tau) from time data: 1.44e-13
max error G(tau) from Matsubara data: 8.17e-13
max error G(i nu) from time data: 9.34e-13 1/eV
G(i nu_0) = -4.75904915-5.14413454j 1/eV
occupation, closed form: 0.414227761953
occupation, Matsubara data: 0.414227761954
noise 1e-06 in G(tau): max error 6.14e-06
noise 1e-06 in G(i nu)/beta: max error 1.31e-02
pole at 50 eV, outside window: error 3.30e-02
61 equispaced times: max error 1.47e-02
eps, Lambda, certified rank, worst error (time, Matsubara)
  1e-06    100  25 1.5e-07 3.1e-07
  1e-06   1000  43 6.9e-08 4.5e-07
  1e-06  10000  67 5.8e-09 1.0e-07
  1e-10    100  35 2.3e-12 4.1e-11
  1e-10   1000  61 2.0e-12 3.6e-11
  1e-10  10000  93 4.1e-13 4.0e-11
PASS
```
